# When a Carbon Nanotube Bundle Outconducts Copper: Long-Wire Limit and First Correction: a program that tests the result

```python
# Result under test: a close-packed nanotube bundle beats copper of equal area
# only for lengths above Lstar, where 1/Lstar = 1/L0 - 1/mfp and
# L0 = h / (4 e^2 n rho).
# n: metallic tubes per area; rho: copper resistivity; mfp: mean free path
# between reversals of direction. Lengths in um, resistivity in ohm um,
# energies in eV, unless a name says otherwise. 1 ohm um = 100 uohm cm.
import numpy as np
from math import gcd, pi, sqrt, exp, acos, cos
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

rng = np.random.default_rng(7)
pitch_nm, metallic_share, mfp = 1.34, 1.0 / 3.0, 1.0
rho_cu = 0.05
temperature = 300.0
kT = const.k * temperature / const.e
hopping, bond_nm = 2.7, 0.142          # rough tight-binding parameters
lattice_nm = sqrt(3) * bond_nm
R_Q = const.h / (4 * const.e**2)

# ---------- packing density: formula against a count of lattice points
tube_density = 2 / (sqrt(3) * pitch_nm**2)          # per nm^2
ii, jj = np.meshgrid(np.arange(-400, 401), np.arange(-400, 401))
dist2 = pitch_nm**2 * (ii**2 + ii * jj + jj**2)
radius = 300 * pitch_nm
counted_density = np.count_nonzero(dist2 < radius**2) / (pi * radius**2)
assert abs(counted_density / tube_density - 1) < 1e-3
n_met = metallic_share * tube_density * 1e6         # per um^2


# ---------- real-space tight-binding tube, one translational cell
def tube_bonds(n, m):
    d = gcd(2 * n + m, 2 * m + n)
    t1, t2 = (2 * m + n) // d, -((2 * n + m) // d)
    det = n * t2 - m * t1

    def fold(i, j):
        around = (i * t2 - j * t1) // det
        along = (n * j - m * i) // det
        return (i - around * n - along * t1,
                j - around * m - along * t2), along

    cells = [(i, j) for i in range(0, n + t1 + 1)
             for j in range(t2, m + 1) if fold(i, j)[0] == (i, j)]
    assert len(cells) == abs(det)
    index = {c: q for q, c in enumerate(cells)}
    rows, cols, wraps = [], [], []
    for (i, j), q in index.items():
        for di, dj in ((0, 0), (-1, 0), (0, -1)):
            home, along = fold(i + di, j + dj)
            rows.append(q)
            cols.append(index[home])
            wraps.append(along)
    return len(cells), np.array(rows), np.array(cols), np.array(wraps)


def band_energies(bonds, phase):
    # the two sublattices couple only to each other, so the positive
    # band energies are the singular values of the coupling block
    size, rows, cols, wraps = bonds
    block = np.zeros((size, size), complex)
    np.add.at(block, (rows, cols), -hopping * np.exp(1j * phase * wraps))
    return np.linalg.svd(block, compute_uv=False)


def gap_on_mesh(bonds, mesh):
    return 2 * min(band_energies(bonds, 2 * pi * q / mesh)[-1]
                   for q in range(mesh // 2 + 1))


def diameter(n, m):
    return lattice_nm * sqrt(n * n + n * m + m * m) / pi


tubes = [(n, m) for n in range(1, 20) for m in range(0, n + 1)
         if 0.9 < diameter(n, m) < 1.1]
metals, semi_gaps = [], []
for n, m in tubes:
    gap = gap_on_mesh(tube_bonds(n, m), 6)
    assert (gap < 1e-6) == ((n - m) % 3 == 0)
    if gap < 1e-6:
        metals.append((n, m))
    else:
        semi_gaps.append(gap)
        assert abs(gap * diameter(n, m) / (2 * hopping * bond_nm) - 1) < 0.2
big_set = [(n - m) % 3 == 0 for n in range(1, 301) for m in range(n + 1)]
assert abs(np.mean(big_set) - 1 / 3) < 0.01
test_bonds = tube_bonds(11, 3)
gap_coarse, gap_fine = gap_on_mesh(test_bonds, 6), gap_on_mesh(test_bonds, 24)
assert abs(gap_coarse - gap_fine) < 0.02


# ---------- right-moving bands, counted from crossings of an energy
def right_movers(n, m, energy=0.1, mesh=2000):
    bonds = tube_bonds(n, m)
    below = np.array([np.count_nonzero(
        band_energies(bonds, 2 * pi * (q + 0.5) / mesh) < energy)
        for q in range(mesh)])
    return int(np.sum(np.abs(below - np.roll(below, 1)))) // 2


modes_armchair, modes_zigzag = right_movers(7, 7), right_movers(12, 0)
assert modes_armchair == modes_zigzag == 2
G_tube = modes_armchair * 2 * const.e**2 / const.h
assert abs(G_tube * R_Q - 1) < 1e-12


# ---------- transmission: random reversals, and summed reflections
def simulated_transmission(length, free_path, carriers=200000):
    x, direction, passed = np.zeros(carriers), 1.0, 0
    while x.size:
        x = x + direction * rng.exponential(free_path, x.size)
        passed += np.count_nonzero(x >= length)
        x = x[(x > 0) & (x < length)]
        direction = -direction
    return passed / carriers


def summed_transmission(length, free_path, doublings=24):
    reflect = length / 2**doublings / free_path
    transmit = 1 - reflect
    for _ in range(doublings):
        loop = 1 - reflect**2
        transmit, reflect = (transmit**2 / loop,
                             reflect + transmit**2 * reflect / loop)
    return transmit


mc_result = {}
for length in (0.3, 1.5, 5.0):
    expected = mfp / (mfp + length)
    mc_result[length] = simulated_transmission(length, mfp)
    assert abs(mc_result[length] - expected) < 0.006
    assert abs(summed_transmission(length, mfp) - expected) < 1e-5


# ---------- crossover: closed form against a numerical root
def crossover(density, free_path, rho, extra=0.0):
    inverse = density * rho / R_Q - 1 / free_path
    return (1 + extra) / inverse if inverse > 0 else float("inf")


def excess(length, density, free_path, rho, extra=0.0):
    bundle = R_Q / density * (
        1 / summed_transmission(length, free_path) + extra)
    return bundle - rho * length


def root(density, free_path, rho, extra=0.0):
    return brentq(excess, 0.01, 1000, args=(density, free_path, rho, extra))


L0 = R_Q / (n_met * rho_cu)
Lstar = crossover(n_met, mfp, rho_cu)
rho_inf = R_Q / (n_met * mfp)
n_counted = counted_density * metallic_share * 1e6
L_root = root(n_counted, mfp, rho_cu)
assert abs(L_root / Lstar - 1) < 4e-3     # finite-disc count, amplified
assert abs(root(n_met, mfp, rho_cu) / Lstar - 1) < 1e-4
assert abs(Lstar - 1.5) < 0.05
scan = np.geomspace(0.01, 1000, 200)
signs = np.sign([excess(x, n_met, mfp, rho_cu) for x in scan])
assert signs[0] > 0 > signs[-1] and np.count_nonzero(np.diff(signs)) == 1
assert all(excess(x, n_met, 0.95 * L0, rho_cu) > 0 for x in scan)
extra_contact = 0.5
L_contact = crossover(n_met, mfp, rho_cu, extra_contact)
assert abs(root(n_met, mfp, rho_cu, extra_contact) / L_contact - 1) < 1e-4

step = 0.005
slope_n = np.log(root(n_met * (1 + step), mfp, rho_cu)
                 / root(n_met * (1 - step), mfp, rho_cu)) / (2 * step)
slope_mfp = np.log(root(n_met, mfp * (1 + step), rho_cu)
                   / root(n_met, mfp * (1 - step), rho_cu)) / (2 * step)
assert abs(slope_n + Lstar / L0) < 0.01
assert abs(slope_mfp + Lstar / mfp) < 0.01


# ---------- thermal share of conduction outside a gap centred on zero
# tubes are uncoupled, and the mean free path is held fixed up to the gap
# edge; slower carriers there could shorten it and lengthen the crossover
def open_share(gap, shift=0.0):
    return 1 - expit((gap / 2 + shift) / kT) + expit((shift - gap / 2) / kT)


def open_share_quad(gap, shift):
    def window(energy):
        occ = expit(-(energy - shift) / kT)
        return occ * (1 - occ) / kT
    lower = quad(window, -1.2, -gap / 2, points=[-0.1], limit=200)[0]
    upper = quad(window, gap / 2, 1.2, points=[0.1], limit=200)[0]
    return lower + upper


for gap, shift in ((0.04, 0.0), (0.04, 0.1), (0.02, 0.05)):
    assert abs(open_share(gap, shift) - open_share_quad(gap, shift)) < 1e-6
assert abs(open_share(0.04) - 2 / (1 + exp(0.04 / (2 * kT)))) < 1e-12

gap_scale = 0.040                       # rough, zigzag tube of 1 nm


def curvature_gap(n, m):
    ratio = (2 * n + m) / (2 * sqrt(n * n + n * m + m * m))
    angle = acos(min(1.0, ratio))
    return gap_scale * abs(cos(3 * angle)) / diameter(n, m)**2


small_gaps = [curvature_gap(*tube) for tube in metals]
share_neutral = np.mean([open_share(g) for g in small_gaps])
fermi_shift = 0.10
share_shifted = np.mean([open_share(g, fermi_shift) for g in small_gaps])
L_neutral = crossover(n_met * share_neutral, mfp, rho_cu)
L_shifted = crossover(n_met * share_shifted, mfp, rho_cu)
gap_limit = 2 * kT * np.log(2 * mfp / L0 - 1)
assert np.isinf(crossover(n_met * open_share(1.01 * gap_limit), mfp, rho_cu))
assert np.isfinite(crossover(n_met * open_share(0.99 * gap_limit),
                             mfp, rho_cu))
assert L_neutral > L_shifted > Lstar
semi_ratio = 2 * np.mean([open_share(g) for g in semi_gaps])
semi_ratio_shifted = 2 * np.mean([open_share(g, fermi_shift)
                                  for g in semi_gaps])
assert semi_ratio_shifted < 1e-2

# ---------- warmer line: shorter free path, more resistive copper
# free path as 1/T, for acoustic phonons only; thermal optical phonons are
# left out and could shorten it much further
T_hot, cu_slope = 375.0, 6.8e-5         # rough slope, ohm um per K
mfp_hot = mfp * temperature / T_hot
rho_hot = rho_cu + cu_slope * (T_hot - temperature)
L_hot = crossover(n_met, mfp_hot, rho_hot)

# ---------- random number of metallic tubes in a narrow line
side_nm = 20.0
n_tubes = int(round(tube_density * side_nm**2))
mean_metal = n_tubes * metallic_share
spread = sqrt(n_tubes * metallic_share * (1 - metallic_share))
draws = np.array([np.count_nonzero(rng.random(n_tubes) < metallic_share)
                  for _ in range(20000)])
assert abs(draws.std() / spread - 1) < 0.03
L_few = crossover(n_met * (1 - spread / mean_metal), mfp, rho_cu)
L_many = crossover(n_met * (1 + spread / mean_metal), mfp, rho_cu)

# ---------- bias at a working current density of 1 MA/cm2
j_um = 1e6 / 1e8                        # A per um^2
drop_mV = j_um * rho_cu * Lstar * 1e3
tube_current_uA = j_um / n_met * 1e6
phonon_meV = 160.0                      # rough optical-phonon energy
assert drop_mV < 0.1 * phonon_meV

print(f"Pitch {pitch_nm:.2f} nm; metallic share {metallic_share:.4f}")
print(f"Mean free path {mfp:.2f} um; copper {100*rho_cu:.2f} uohm cm")
print(f"Temperature {temperature:.0f} K; kT {1e3*kT:.2f} meV")
print(f"All tubes per area {tube_density:.4f} nm^-2")
print(f"Same, counted on a lattice {counted_density:.4f} nm^-2")
print(f"Metallic tubes per area {n_met/1e6:.4f} nm^-2")
print(f"Hopping {hopping:.2f} eV; C-C bond {bond_nm:.3f} nm")
print(f"Tubes of 0.9-1.1 nm: {len(tubes)}; metallic {len(metals)}")
print("Metallic index pairs:", *[f"({n},{m})" for n, m in metals])
print(f"Metallic share, large index set {np.mean(big_set):.4f}")
print(f"Semiconducting gaps {min(semi_gaps):.3f}-{max(semi_gaps):.3f} eV")
print(f"Gap of (11,3): {gap_fine:.4f} eV; mesh 6 to 24 shift "
      f"{1e3*(gap_fine-gap_coarse):.3f} meV")
print(f"Right-moving bands: (7,7) {modes_armchair}, (12,0) {modes_zigzag}")
print(f"Ballistic resistance per tube h/4e^2 {R_Q:.1f} ohm")
for length, value in mc_result.items():
    print(f"Transmission at {length:.1f} um: simulated {value:.4f}, "
          f"formula {mfp/(mfp+length):.4f}")
print(f"Ballistic resistance times area {R_Q/n_met:.5f} ohm um^2")
print(f"Long-bundle resistivity {100*rho_inf:.3f} uohm cm")
print(f"L0, also least useful mean free path {L0:.4f} um")
print(f"Crossover length, formula {Lstar:.4f} um")
print(f"Crossover length, counted lattice and root {L_root:.4f} um")
print(f"Crossover length in bohr "
      f"{Lstar*1e-6/const.value('Bohr radius'):.0f}")
print(f"Largest gain over copper {rho_cu/rho_inf:.3f} (ratio)")
for length in (0.5, 1.0, 1.5, 2.0, 5.0, 10.0, 100.0):
    rho_b = R_Q / n_met / length / summed_transmission(length, mfp)
    print(f"Length {length:.1f} um: bundle {100*rho_b:.3f} uohm cm, "
          f"copper/bundle {rho_cu/rho_b:.3f}")
print(f"Log-slope of crossover with density {slope_n:.3f}")
print(f"Log-slope of crossover with mean free path {slope_mfp:.3f}")
print(f"Extra contact {extra_contact:.1f} h/4e^2 per tube: "
      f"crossover {L_contact:.3f} um")
print(f"Curvature gap scale {1e3*gap_scale:.0f} meV; range "
      f"{1e3*min(small_gaps):.1f}-{1e3*max(small_gaps):.1f} meV")
print(f"Neutral tubes, fixed mean free path: conductance factor {share_neutral:.3f}, "
      f"crossover {L_neutral:.3f} um")
print(f"Fermi shift {fermi_shift:.2f} eV: factor {share_shifted:.3f}, "
      f"crossover {L_shifted:.3f} um")
print(f"Uniform gap at which bundle never wins, fixed mean free path {1e3*gap_limit:.1f} meV")
print(f"Semiconducting/metallic conductance, neutral {semi_ratio:.1e}")
print(f"Same with Fermi shift {semi_ratio_shifted:.1e}")
print(f"At {T_hot:.0f} K, acoustic phonons only: mean free path {mfp_hot:.2f} um, copper "
      f"{100*rho_hot:.2f} uohm cm, crossover {L_hot:.3f} um")
print(f"Line {side_nm:.0f} nm square, edge loss ignored: {n_tubes} tubes, metallic "
      f"{mean_metal:.1f} +- {spread:.1f}")
print(f"Crossover one spread low/high in count {L_few:.3f}/{L_many:.3f} um")
print(f"At 1 MA/cm2: drop over crossover length {drop_mV:.3f} mV")
print(f"Current per metallic tube {tube_current_uA:.4f} uA")
print(f"Rough optical-phonon energy {phonon_meV:.0f} meV")
print("all tests passed")
```

Output:

```
Pitch 1.34 nm; metallic share 0.3333
Mean free path 1.00 um; copper 5.00 uohm cm
Temperature 300 K; kT 25.85 meV
All tubes per area 0.6431 nm^-2
Same, counted on a lattice 0.6430 nm^-2
Metallic tubes per area 0.2144 nm^-2
Hopping 2.70 eV; C-C bond 0.142 nm
Tubes of 0.9-1.1 nm: 23; metallic 8
Metallic index pairs: (7,7) (8,8) (9,6) (10,4) (11,2) (12,0) (12,3) (13,1)
Metallic share, large index set 0.3355
Semiconducting gaps 0.693-0.862 eV
Gap of (11,3): 0.7807 eV; mesh 6 to 24 shift -0.492 meV
Right-moving bands: (7,7) 2, (12,0) 2
Ballistic resistance per tube h/4e^2 6453.2 ohm
Transmission at 0.3 um: simulated 0.7708, formula 0.7692
Transmission at 1.5 um: simulated 0.3998, formula 0.4000
Transmission at 5.0 um: simulated 0.1671, formula 0.1667
Ballistic resistance times area 0.03010 ohm um^2
Long-bundle resistivity 3.010 uohm cm
L0, also least useful mean free path 0.6021 um
Crossover length, formula 1.5132 um
Crossover length, counted lattice and root 1.5134 um
Crossover length in bohr 28595
Largest gain over copper 1.661 (ratio)
Length 0.5 um: bundle 9.031 uohm cm, copper/bundle 0.554
Length 1.0 um: bundle 6.021 uohm cm, copper/bundle 0.830
Length 1.5 um: bundle 5.017 uohm cm, copper/bundle 0.997
Length 2.0 um: bundle 4.516 uohm cm, copper/bundle 1.107
Length 5.0 um: bundle 3.613 uohm cm, copper/bundle 1.384
Length 10.0 um: bundle 3.312 uohm cm, copper/bundle 1.510
Length 100.0 um: bundle 3.041 uohm cm, copper/bundle 1.644
Log-slope of crossover with density -2.513
Log-slope of crossover with mean free path -1.513
Extra contact 0.5 h/4e^2 per tube: crossover 2.270 um
Curvature gap scale 40 meV; range 0.0-45.3 meV
Neutral tubes, fixed mean free path: conductance factor 0.779, crossover 3.410 um
Fermi shift 0.10 eV: factor 0.980, crossover 1.592 um
Uniform gap at which bundle never wins, fixed mean free path 43.6 meV
Semiconducting/metallic conductance, neutral 2.2e-06
Same with Fermi shift 5.3e-05
At 375 K, acoustic phonons only: mean free path 0.80 um, copper 5.51 uohm cm, crossover 1.723 um
Line 20 nm square, edge loss ignored: 257 tubes, metallic 85.7 +- 7.6
Crossover one spread low/high in count 1.944/1.239 um
At 1 MA/cm2: drop over crossover length 0.757 mV
Current per metallic tube 0.0467 uA
Rough optical-phonon energy 160 meV
all tests passed
```
